# Why the Equilibrium Conversion of Gallium Monochloride Hardly Depends on Inlet Pressure, part 2

How much gallium nitride can gallium monochloride deposit at equilibrium, and may one converted fraction serve for every GaCl flow? The reaction is

$$\mathrm{GaCl(g)+NH_3(g)\rightleftharpoons GaN(s)+HCl(g)+H_2(g)}.\tag{1}$$

Gases are ideal, temperature $T$ and total pressure $P_{\rm tot}$ are constant, and the breakup of ammonia is taken as frozen. The inlet partial pressures are $p$ for GaCl, $A$ for NH$_3$ and $H$ for H$_2$, which includes hydrogen made in the GaCl source. The rest is nitrogen. The converted fraction of GaCl is $x$. The dimensionless equilibrium constant of (1) is $K=e^{-\Delta G^\circ/RT}$, where $\Delta G^\circ$ is the standard Gibbs energy of reaction and $R$ the gas constant.

With no HCl fed, the first half found

$$P_{\rm GaCl}=(1-x)p,\quad P_{\rm HCl}=xp,\quad P_{\rm NH_3}=A-xp,\quad P_{\rm H_2}=H+xp.\tag{5}$$

For $p\ll A,H$, the ratio $P_{\rm HCl}/P_{\rm GaCl}$ is fixed at $r=KA/H$, and $x$ approaches a limit without $p$:

$$\boxed{x_0=\frac{r}{1+r}=\frac{KA}{H+KA}.}\tag{8}$$

At finite excess, with $b=H+KA+Kp$, the exact fraction, a lower bound (for $x_0p<A$) and the first-order estimate are

$$x=\frac{2KA}{b+\sqrt{b^2+4(1-K)pKA}}.\tag{10}$$

$$x>\frac{K(A-x_0p)}{H+x_0p+K(A-x_0p)}.\tag{11}$$

$$x\approx x_0\left[1-x_0(1-x_0)\left(\frac pA+\frac pH\right)\right].\tag{12}$$

If HCl is fed at inlet pressure $h$, the excess limit becomes

$$x=x_0-(1-x_0)\frac hp.\tag{13}$$

Deposition then requires $p>h/r$; below this, HCl etches any nitride already present. If the share $\varphi=h/p$ is constant, $x$ is again independent of $p$.

The example has $T=1300$ K, $P_{\rm tot}=760$ Torr, $A=200$ Torr, $H=400$ Torr, $K=0.5$, $r=0.25$ and $x_0=0.20$. At the reference inlet $p=5$ Torr, $x=0.1988$, and percentage changes there are relative to this value unless stated otherwise. This $K$ is a rough model value matching a GaN formation enthalpy near $-110$ kJ/mol; the value near $-157$ kJ/mol, also quoted, gives $K$ of about 20 to 140.

### Why one HCl per gallium atom matters

The cancellation of $p$ in the first half rested on stoichiometry as well as on excess. This can be seen by feeding gallium trichloride instead:

$$\mathrm{GaCl_3(g)+NH_3(g)\rightleftharpoons GaN(s)+3HCl(g)}.$$

Let $p$ now be the inlet pressure of GaCl$_3$ and $x$ its converted fraction. The reaction increases the number of gas molecules, but for $p\ll P_{\rm tot}$ the resulting dilution is small and is neglected. The pressures are $P_{\rm GaCl_3}=(1-x)p$, $P_{\rm HCl}=3xp$ and $P_{\rm NH_3}\approx A$. With equilibrium constant $K'$, which has the unit of pressure,

$$K'=\frac{(3xp)^3}{(1-x)p\,A}=\frac{27x^3p^2}{(1-x)A}.\tag{14}$$

A factor $p^2$ survives. At fixed $A$ and $K'$, raising $p$ lowers $x^3/(1-x)$, which increases with $x$, and so lowers $x$.

For an illustration, choose $K'=1$ Torr and $A=200$ Torr. This constant is a free choice that serves only to show the effect of the stoichiometry, with all other reactions left out. It does not describe a real trichloride feed. The rough constants used elsewhere in these notes would give $K'=5000$ Torr, and in a hydrogen-rich gas they would turn nearly all the trichloride into GaCl and HCl. At $p=1$ Torr, equation (14) reads $x^3/(1-x)=200/27$ and gives $x=0.901$. At $p=5$ Torr it reads $x^3/(1-x)=200/675$ and gives $x=0.521$. Minimising the Gibbs energy, with the dilution and the use of ammonia included, gives 0.901 and 0.520. A fivefold change of feed thus alters the conversion greatly, although ammonia is in large excess.

More generally, suppose one gallium carrier gives $\nu$ molecules of HCl, none is fed, and all other reacting gases are in excess. The mass-action ratio then contains

$$\frac{(\nu xp)^\nu}{(1-x)p}=\frac{\nu^\nu x^\nu}{1-x}\,p^{\nu-1}.$$

The inlet pressure disappears for $\nu=1$. This is the case of GaCl.

### A lower end to the plateau

Reducing $p$ improves the excess of ammonia and hydrogen. In the one-reaction model, the law would then become better without end. A real nitride surface, however, also gives off some gallium vapour:

$$\mathrm{GaN(s)+\tfrac32H_2(g)\rightleftharpoons Ga(g)+NH_3(g)}.$$

In the large reservoir, the equilibrium pressure of this vapour is fixed. If $K_v$ is the equilibrium constant,

$$K_v=\frac{P_{\rm Ga}A}{H^{3/2}},\qquad P_{\rm Ga}=\frac{K_vH^{3/2}}{A}.\tag{15}$$

The unit of $K_v$ is Torr$^{1/2}$. It is assumed that nitride is present and that no liquid gallium forms. Loss of nitrogen from the solid as N$_2$, by $\mathrm{GaN(s)\to Ga(g)+\tfrac12N_2(g)}$, is taken as frozen, like the breakup of ammonia. If that path came to equilibrium, the gallium pressure would be far higher and liquid gallium could form. The lower end found below therefore belongs to the model and is not a prediction for a real surface.

The net solid yield follows from two balances. Every chlorine atom is in GaCl or HCl, and their ratio is still $r$, so $P_{\rm GaCl}=(1-x_0)p$. Gallium leaves in GaCl, as vapour, or as solid. If $y$ is the net fraction of inlet gallium that becomes solid,

$$p=(1-x_0)p+P_{\rm Ga}+yp.$$

Subtracting the first two terms on the right from $p$ and dividing by $p$,

$$y=x_0-\frac{P_{\rm Ga}}p.\tag{16}$$

The chloride reaction still converts the fraction $x_0$ of the GaCl, but part of the gallium so released is carried away as vapour. The conversion of GaCl and the yield of solid are then different quantities. The yield is zero at

$$p=\frac{P_{\rm Ga}}{x_0},$$

and below this inlet pressure the crystal loses material.

The constant $K_v$ depends on the same uncertain formation enthalpy of GaN as $K$ and would be about a hundred times smaller for the more negative value. With the rough value $K_v=3\times10^{-6}$ Torr$^{1/2}$, which matches $K=0.5$,

$$P_{\rm Ga}=\frac{3\times10^{-6}\times400^{3/2}}{200}=1.2\times10^{-4}\ {\rm Torr}.$$

In this model, net deposition stops at $p=1.2\times10^{-4}/0.20=6\times10^{-4}$ Torr. At $p=0.002$ Torr, equation (16) gives $y=0.20-0.06=0.14$. A numerical solution with the chloride reaction, gallium vapour and trichloride all included gives the same value to the digits shown.

With no HCl fed, the yield of solid is therefore nearly independent of $p$ within the window

$$\frac{P_{\rm Ga}}{x_0}\ll p\ll A,H.\tag{17}$$

The upper condition is sufficient but not always necessary. If $x_0$ is small, little ammonia is used and little hydrogen is made, and by (12) the shift can stay small even when $p$ is comparable to $A$ or $H$.

At the reference inlet of 5 Torr, the vapour holds a share $1.2\times10^{-4}/5=2.4\times10^{-5}$ of the gallium, which is negligible here.

### Trichloride as a by-product

Some GaCl can react further in the gas by $\mathrm{GaCl+2HCl\rightleftharpoons GaCl_3+H_2}$. Let $K_t$ be its equilibrium constant. As long as little trichloride forms, the pressures of the first half can be used, and its share of the inlet gallium is

$$\frac{P_{\rm GaCl_3}}p\approx\frac{K_t(1-x_0)p\,(x_0p)^2}{Hp}=\frac{K_t(1-x_0)x_0^2p^2}{H}.$$

This share grows as $p^2$ and so belongs to the upper end of the window. With the rough value $K_t=10^{-4}$ Torr$^{-1}$ and $p=5$ Torr, it is

$$\frac{10^{-4}\times0.80\times0.04\times25}{400}=2\times10^{-7}.$$

Even a constant a hundred times larger would give a share of only $2\times10^{-5}$ and change the yield of solid by a relative $1.4\times10^{-4}$, far below the 0.6% shift caused by the finite excess.

### Loss of ammonia before the crystal

Suppose a fraction $\alpha$ of the ammonia breaks up by $\mathrm{2NH_3\to N_2+3H_2}$ before the gas reaches the crystal. Each lost ammonia molecule gives $3/2$ hydrogen molecules. The amounts of ammonia and hydrogen become proportional to $A(1-\alpha)$ and $H+\tfrac32\alpha A$. The gas also expands at constant total pressure, which lowers all partial pressures by one common factor. This factor cancels in the ratio that enters $r$:

$$r_\alpha=K\frac{A(1-\alpha)}{H+\tfrac32\alpha A}.\tag{18}$$

Both changes lower the conversion. For $\alpha=0.20$,

$$r_\alpha=0.5\times\frac{160}{460}=0.174,\qquad \frac{r_\alpha}{1+r_\alpha}=0.148.$$

At $p=5$ Torr, with finite excess included, the result is 0.147, which is 26% below the reference.

If $\alpha$ does not change with $p$, the independence remains and the plateau is lower. The value of the fraction is thus much more sensitive to cracking than its constancy is. If so much ammonia is lost that the rest is no longer large beside $xp$, the assumption of excess fails, and with it the law.

### Temperature

The temperature enters through $K$. From $\ln K=-\Delta G^\circ/RT$ and the thermodynamic relation $d(\Delta G^\circ/T)/dT=-\Delta H/T^2$,

$$\frac{d\ln K}{dT}=\frac{\Delta H}{RT^2},$$

where $\Delta H$ is the standard enthalpy of reaction (1). At fixed $A$ and $H$, $\ln r$ changes by the same amount as $\ln K$. The conversion factor $x_0(1-x_0)$ from the first half then gives

$$\frac{dx_0}{dT}=x_0(1-x_0)\frac{\Delta H}{RT^2}.\tag{19}$$

Depending on the data used for GaN and GaCl, $\Delta H$ at 1300 K lies between about $-50$ and $-110$ kJ/mol. With the rough value $\Delta H=-90$ kJ/mol,

$$\frac{dx_0}{dT}=\frac{0.16\times(-90\,000)}{8.314\times1300^2}\ {\rm K^{-1}}=-1.0\times10^{-3}\ {\rm K^{-1}}.$$

The reaction releases heat, so the conversion falls on heating. If the gas at the crystal is 10 K hotter than assumed, $x$ at 5 Torr falls from 0.199 to 0.189, or by 5%. A sweep of the GaCl flow tests the independence only if the temperature stays the same during the sweep.

### The model beside a real reactor

The example is set in the regime of hydride vapour-phase epitaxy of GaN, which works at roughly 1300 K, often near atmospheric pressure, with ammonia in large excess over GaCl. The chosen pressures are plausible round values for a hydrogen-rich carrier gas. With a carrier of mostly nitrogen, $H$ would be smaller and $x_0$ larger. The value of $K$ is rough, and the digits of $x$ serve to compare cases within the model, not to predict a yield.

Real reactors break several of the assumptions. At $p=5$ Torr, 0.25 Torr of unreacted HCl lowers $x$ from 0.199 to 0.159, or by 20%. Cracking of 20% of the ammonia lowers it by 26%. Both amounts are illustrative. For $K=0.5$ they far exceed the 0.6% by which finite excess lowers $x$ from $x_0$. This ranking depends on $K$: for $K=50$, where $x_0=0.96$, the same HCl lowers $x$ by only about 0.2%, against 0.14% from finite excess. In addition, gas may pass the crystal without reaching equilibrium with it, because diffusion and surface reactions take time. This effect lies outside the model and has not been sized, so $x$ must not be read as the fraction of gallium collected on a wafer.

### Using the result in a calculation

One equilibrium fraction may serve for a series of GaCl flows if the following are held fixed: temperature, the pressures of ammonia and hydrogen at the crystal, and the ratio of unreacted HCl to GaCl. With no HCl fed, it is then sufficient that the series lies in the window (17). With a constant HCl share $\varphi$, deposition requires $\varphi<r$, and the lower end of the window becomes $P_{\rm Ga}/[x_0-(1-x_0)\varphi]$.

The upper limit can be set by the error one accepts. With no HCl fed, equation (12) gives a relative fall below $x_0$ of

$$0.16\left(\frac1{200}+\frac1{400}\right)p=0.0012\,p,$$

with $p$ in Torr. An accepted shift of 1% allows $p$ up to about 8 Torr in the example, provided $H$, including the hydrogen made in the source, is held fixed. If the carrier hydrogen is fixed instead, so that $H=400+p/2$ in Torr, the 1% limit falls to about 4.6 Torr. For a larger feed, equation (10) gives the fraction at no greater cost than one square root.

What is held fixed must be checked in the gas supply as well. If extra GaCl replaces hydrogen instead of nitrogen, $H$ falls. Going from $p=1$ to 5 Torr in this way lowers $H$ from 400 to 396 Torr and raises $x_0$ by about $0.80\times4/400=0.8\%$. This is larger than the finite-excess shift over the same change of $p$, which is about $0.0012\times4=0.5\%$, and has the opposite sign. It comes from the changed hydrogen pressure, not from the GaCl pressure itself.

The full set of computed values is given in the numerical output.

## Computed values

```
Temperature 1300 K, total pressure 760 Torr
Inlet NH3 200 Torr, H2 400 Torr, GaCl 5 Torr
K = 0.50 (dimensionless), enthalpy -90 kJ/mol
r = K A/H = 0.2500, limiting fraction x0 = 0.2000
GaCl inlet (Torr): x from Gibbs minimum, lower bound, first order
    0.5: 0.19988, 0.19988, 0.19988
    1.0: 0.19976, 0.19976, 0.19976
    2.0: 0.19952, 0.19952, 0.19952
    5.0: 0.19881, 0.19880, 0.19880
   10.0: 0.19763, 0.19760, 0.19760
   20.0: 0.19533, 0.19522, 0.19520
  100.0: 0.17891, 0.17647, 0.17600
Relative shift from x0 at 5 Torr: -0.60 %
GaCl pressure converted at 5 Torr: 0.994 Torr
Fixed HCl feed 0.25 Torr, excess limit; threshold GaCl 1.00 Torr
  GaCl  0.5 Torr: x = -0.2000 (etching)
  GaCl  2.0 Torr: x = 0.1000
  GaCl  5.0 Torr: x = 0.1600
  GaCl 10.0 Torr: x = 0.1800
HCl feed at fixed share 0.05 of GaCl: x = 0.1600 at every p
GaCl3 feed, illustrative constant 1.0 Torr:
  GaCl3 1.0 Torr: x = 0.901 (excess law 0.901)
  GaCl3 5.0 Torr: x = 0.520 (excess law 0.521)
Rough constants: Ga vapour 3e-06 Torr^0.5, GaCl3 1e-04 1/Torr
Ga vapour pressure over GaN: 1.20e-04 Torr
GaCl inlet at which net deposition stops: 6.00e-04 Torr
Net solid fraction at GaCl inlet 0.002 Torr: 0.1400
Slope dx0/dT = -1.025e-03 1/K
Neglected effects at 5 Torr GaCl (reference x 0.1988):
  source HCl 0.25 Torr: x = 0.1590, change -20.0 %
  20 % of NH3 cracked: x = 0.1474, change -25.9 %
    its excess limit: 0.1481
  10 K hotter: x = 0.1889, change -5.0 %
  Ga vapour, share of inlet Ga: 2.4e-05
  GaCl3, share of inlet Ga: 2.0e-07
```
